# Error from using electronic screening for a relaxed defect in 3C-SiC

A supercell calculation of a charged defect can be converged in every other respect and still give a formation energy wrong by tenths of an electronvolt, because the dielectric constant in its finite-size correction does not match what the ions did. If the ions around a doubly charged defect have relaxed, but the correction uses the electronic constant 6.5 in place of the static constant 9.7, the image interaction is taken to be stronger than it is. With a point-charge correction alone, this choice raises the formation energy for a 216-atom cell of 3C-SiC by about 0.32 eV, and it lowers the donor levels derived from it.

## A back-of-envelope estimate

Let the defect carry charge $qe$ and let the cubic cell have side $L$. Energies are written with

$$k=\frac{e^2}{4\pi\epsilon_0}=1.440\ \text{eV nm},$$

so that two unit charges a distance $r$ apart in a medium of dielectric constant $\varepsilon$ have energy $k/(\varepsilon r)$. A periodic array of charges would have infinite energy, so the calculation adds a uniform background of total charge $-q$ per cell.

Replace the cubic cell by a sphere of equal volume, with the defect at its centre. The radius follows from $4\pi R^3/3=L^3$, which gives $R=0.620L$. Such a sphere is neutral and spherically symmetric, so it produces no field outside itself. Since $R$ exceeds $L/2$, neighbouring spheres would overlap a little; the estimate ignores this and treats spheres in different cells as not interacting. Two energies remain:

- the point charge in the background's potential, $-\tfrac32 kq^2/(\varepsilon R)$;
- the background's repulsion of itself, $+\tfrac35 kq^2/(\varepsilon R)$.

Their sum is

$$-\frac{9}{10}\frac{kq^2}{\varepsilon R}=-1.45\,\frac{kq^2}{\varepsilon L}.$$

The supercell energy is too low by this amount, so the correction is positive. The 216 atoms form $3\times3\times3$ conventional cells of 8 atoms. With a lattice constant of 0.436 nm, $L=1.308$ nm. For $q=2$ the unscreened correction is $1.45\times4\times1.440/1.308\approx6.4$ eV. Two choices of $\varepsilon$ change it by

$$6.4\ \text{eV}\times\left(\frac1{6.5}-\frac1{9.7}\right)\approx0.32\ \text{eV}.$$

The estimate leaves two questions open: the true geometric factor for a cube, and whether relaxed ions in a small periodic cell really screen with the static constant.

## The point-charge term for a cubic cell

Let $\phi(\mathbf r)$ be the potential energy of a unit positive test charge, and $\Omega=L^3$. In a uniform medium, Poisson's equation for the periodic charges and background gives

$$\phi(\mathbf r)=\frac{4\pi kq}{\varepsilon\Omega}\sum_{\mathbf g\ne0}\frac{e^{i\mathbf g\cdot\mathbf r}}{g^2},$$

where $\mathbf g$ runs over the reciprocal vectors of the supercell. The background removes the $\mathbf g=0$ source, and the average of $\phi$ is set to zero.

This sum converges slowly. Ewald's method splits each point charge into a Gaussian, with density proportional to $e^{-\eta^2r^2}$, and the difference between point and Gaussian. The Gaussian part acquires a factor $e^{-g^2/4\eta^2}$ in the sum. The difference has the short-range potential $\mathrm{erfc}(\eta r)/r$, whose cell average must be subtracted:

$$\frac1\Omega\int_0^\infty4\pi r^2\,\frac{\mathrm{erfc}(\eta r)}{r}\,dr=\frac{4\pi}{\Omega}\,\frac{1}{4\eta^2}=\frac{\pi}{\Omega\eta^2}.$$

At the defect we also remove its own $1/r$. Since $\mathrm{erfc}(\eta r)/r-1/r=-\mathrm{erf}(\eta r)/r$, the limit $r\to0$ leaves $-2\eta/\sqrt\pi$. The potential at a unit charge due to everything else is therefore, apart from the factor $k/\varepsilon$,

$$-\frac{\alpha}{L}=\sum_{\mathbf R\ne0}\frac{\mathrm{erfc}(\eta R)}{R}+\frac{4\pi}{\Omega}\sum_{\mathbf g\ne0}\frac{e^{-g^2/4\eta^2}}{g^2}-\frac{\pi}{\Omega\eta^2}-\frac{2\eta}{\sqrt\pi}.$$

The value does not depend on $\eta$. Numerically $\alpha=2.8373$, so $\alpha/2=1.419$, about 2% below the 1.45 of the sphere.

The electrostatic energy per cell is half the integral of charge density times potential. The background contributes nothing, because it is uniform and $\phi$ averages to zero. After the self-energy of the isolated charge is removed, what remains is $\tfrac12q\,(-\alpha kq/\varepsilon L)$. The correction to be added is its negative:

$$E_{\rm PC}(\varepsilon)=\frac{\alpha kq^2}{2\varepsilon L}.$$

## Why relaxed ions call for the static constant

Consider one long-wave Fourier component of the charge, $\rho_{\mathbf g}=\int\rho\,e^{-i\mathbf g\cdot\mathbf r}d^3r$. With electronic screening alone its energy is $2\pi k|\rho_{\mathbf g}|^2/(\Omega\varepsilon_\infty g^2)$.

Now let the two sublattices move relative to each other by $\mathbf w$, parallel to $\mathbf g$. Each primitive cell, of volume $v_p$, gains a dipole $Zw$, where $Z$ is the effective charge. It also pays an elastic energy $\tfrac12Kw^2$, where $K$ is the transverse optical force constant, which contains no macroscopic field. The displacement induces a charge $-x_{\mathbf g}$, with $x_{\mathbf g}=igZw_{\mathbf g}/v_p$.

The elastic energy of the component is $K|w_{\mathbf g}|^2/(2v_p\Omega)$. Substituting $|w_{\mathbf g}|^2=v_p^2|x_{\mathbf g}|^2/(g^2Z^2)$ turns it into

$$\frac{Kv_p}{2\Omega Z^2g^2}|x_{\mathbf g}|^2=\frac{2\pi k}{\Omega g^2}\,A|x_{\mathbf g}|^2,\qquad A=\frac{Kv_p}{4\pi kZ^2}.$$

The total energy of the component is then

$$\frac{2\pi k}{\Omega g^2}\left[A|x_{\mathbf g}|^2+\frac{|\rho_{\mathbf g}-x_{\mathbf g}|^2}{\varepsilon_\infty}\right].$$

Setting the derivative with respect to $x_{\mathbf g}$ to zero gives $A\varepsilon_\infty x_{\mathbf g}=\rho_{\mathbf g}-x_{\mathbf g}$, hence $x_{\mathbf g}=\rho_{\mathbf g}/(1+A\varepsilon_\infty)$. At this minimum the bracket equals

$$\frac{A+A^2\varepsilon_\infty}{(1+A\varepsilon_\infty)^2}|\rho_{\mathbf g}|^2=\frac{A}{1+A\varepsilon_\infty}|\rho_{\mathbf g}|^2=\frac{|\rho_{\mathbf g}|^2}{\varepsilon_\infty+1/A}.$$

Relaxation has replaced $\varepsilon_\infty$ by

$$\varepsilon_0=\varepsilon_\infty+\frac{4\pi kZ^2}{v_pK},$$

which is the static dielectric constant.

A small cell contains few long waves, so it remains to see why this limit fixes the leading size error. For a localized defect in linear response, the energy is a sum over $\mathbf g\ne0$ of $1/(\varepsilon_0g^2)$ plus a remainder that stays bounded as $g\to0$. The isolated defect has an integral in place of the sum. The singular part produces the $1/L$ term with $\alpha$. For the bounded part, sum and integral differ mainly by the missing point $\mathbf g=0$, which has weight $1/\Omega$. Short-wave details of the lattice therefore enter at order $1/L^3$.

This argument was tested on a microscopic model: a rocksalt lattice of smeared ions joined by springs, with the long-wave formula above tuned to $\varepsilon_\infty=6.5$ and $\varepsilon_0=9.7$. Rocksalt has inversion symmetry, so the model has no piezoelectric coupling. 3C-SiC has no inversion symmetry, and its piezoelectric coupling is neglected here. The model tests the screening and does not describe bonding in SiC. A charge was added to cells 4, 5, 6 and 8 lattice constants wide, and the energies were fitted with a constant and terms in $1/L$, $1/L^3$ and $1/L^5$. The $1/L$ coefficient corresponds to a dielectric constant of 6.500 with frozen ions and 9.700 with relaxed ions.

The model's 216-ion cell was not used in the fit. For $q=2$ and the lattice constant of the example, its relaxed energy lies 0.636 eV below the extrapolated value. The static correction leaves an error of 0.008 eV; the electronic one leaves 0.325 eV. The small residual depends on the smearing of the charges, here 0.15 lattice constants: for widths between 0.11 and 0.20 it ranges from 0.004 to 0.011 eV, while the fitted static constant stays at 9.700.

The frozen lattice is the opposite limit. If the ions are held at their bulk positions, $x_{\mathbf g}=0$ and $\varepsilon_\infty$ is the right constant; the static value would then make the point-charge term too small by the same amount. A vertical change of charge that starts from already relaxed ions belongs to neither limit and is not treated here.

## The error and its effect on levels

For relaxed ions, the error of the point-charge term is

$$\delta=E_{\rm PC}(\varepsilon_\infty)-E_{\rm PC}(\varepsilon_0)=\frac{\alpha kq^2}{2L}\left(\frac1{\varepsilon_\infty}-\frac1{\varepsilon_0}\right).$$

The unscreened term is

$$\frac{2.8373\times1.440\times4}{2\times1.308}\ \text{eV}=6.247\ \text{eV}.$$

Division by the two constants gives

$$E_{\rm PC}(6.5)=0.961\ \text{eV},\qquad E_{\rm PC}(9.7)=0.644\ \text{eV},$$

$$\delta=0.317\ \text{eV}=5.08\times10^{-20}\ \text{J}.$$

Relative to the static correction, the excess is $\varepsilon_0/\varepsilon_\infty-1=49\%$. This ratio is independent of charge and cell size, while $\delta$ itself grows as $q^2$. A singly charged defect in the same cell has a quarter of the error, 0.08 eV.

Let $E(q)$ be the formation energy with the Fermi level at the valence-band edge. At Fermi level $E_F$ it becomes $E(q)+qE_F$. Two charge states are equally stable when $E(q_1)+q_1E_F=E(q_2)+q_2E_F$, which puts the level at

$$E_F=\frac{E(q_2)-E(q_1)}{q_1-q_2}.$$

Suppose every charge state is relaxed in the same cell and treated with the same wrong constant. The errors are then $0$, $\delta/4$ and $\delta$ for charges 0, 1 and 2, and the levels shift by

$$\Delta(2{+}/0)=\frac{0-\delta}{2}=-0.16\ \text{eV},$$

$$\Delta(2{+}/{+})=\frac{\delta}{4}-\delta=-\frac{3\delta}{4}=-0.24\ \text{eV}.$$

The levels move towards the valence band, so the donor looks deeper than it is. The $(+/0)$ level moves by $0-\delta/4=-0.08$ eV, so $(2{+}/{+})$ drops by 0.16 eV relative to it. This matters for a negative-$U$ defect, in which $(2{+}/{+})$ lies above $(+/0)$ and the singly charged state is not the most stable one at any Fermi level. If the true separation is below 0.16 eV, the wrong constant reverses the order and makes the single charge appear stable.

## When a potential alignment is also made

A correction scheme may add an alignment term to $E_{\rm PC}$. If that term uses the same wrong constant, the total error is no longer $\delta$.

Write the defect charge as a point charge $q$ plus a spherical, neutral, local part $n(r)$. Let $w(r)$ be the short-range potential of $n$, and $W=\int w\,d^3r$. Expanding the Fourier transform of $n$ for small $g$ gives $n_g\approx-(g^2/6)\int nr^2d^3r$. Since $w_g=4\pi kn_g/(\varepsilon g^2)$, it follows that

$$W=-\frac{2\pi k}{3\varepsilon}\int nr^2\,d^3r.$$

The potential must average to zero, so far from the defect it differs from the periodic point-charge potential by the constant $\Delta=-W/\Omega$.

Near the defect, periodicity adds to the isolated potential the amount

$$-\frac{\alpha kq}{\varepsilon L}+\frac{2\pi kq}{3\varepsilon\Omega}r^2-\frac W\Omega.$$

The quadratic term comes from the background: its Laplacian is $4\pi kq/(\varepsilon\Omega)$, and cubic symmetry makes it isotropic. Higher terms are neglected. Half the integral of this potential over the defect charge is the energy change. The constants act on the total charge $q$ and the quadratic term acts on $n$ alone:

$$E_{\rm per}-E_{\rm iso}=-\frac{\alpha kq^2}{2\varepsilon L}-\frac{qW}{2\Omega}+\frac{\pi kq}{3\varepsilon\Omega}\int nr^2\,d^3r.$$

By the expression for $W$, the last term is another $-qW/(2\Omega)$. Hence $E_{\rm per}-E_{\rm iso}=-E_{\rm PC}+q\Delta$, and in a uniform medium with a wavevector-independent $\varepsilon$ the correction is

$$E_{\rm corr}=E_{\rm PC}-q\Delta.$$

In a crystal the screening itself changes at short wavelength. The part of $\Delta$ that comes from this change enters the energy only through the constant term, as $q\Delta/2$, so subtracting $q\Delta$ does not remove the $1/L^3$ error exactly; in the rocksalt model about 0.01 eV remains after alignment with the static constant. The error caused by the wrong constant, derived next, does not depend on this.

Suppose $\Delta$ is read at the point $(L/2,L/2,L/2)$ from the defect, the farthest from all images. There the periodic potential of a unit charge is $kv/(\varepsilon L)$ with $v=-0.802$. The calculated potential contains $kqv/(\varepsilon_0L)$, but the user subtracts $kqv/(\varepsilon_\infty L)$. The offset obtained is therefore

$$\Delta'=\Delta-\frac{kqv}{L}\left(\frac1{\varepsilon_\infty}-\frac1{\varepsilon_0}\right),$$

and the error of the whole correction is

$$\delta-q(\Delta'-\Delta)=\frac{kq^2}{L}\left(\frac\alpha2+v\right)\left(\frac1{\varepsilon_\infty}-\frac1{\varepsilon_0}\right)=0.138\ \text{eV}.$$

Because $v$ is negative, the alignment cancels 57% of $\delta$, and the rest is still an overcorrection. A Gaussian charge with standard deviation 0.1 nm along each axis, placed in a uniform medium with $\varepsilon=9.7$, confirms both cases: the static constant recovers the isolated energy to within $10^{-5}$ eV, and the electronic constant leaves 0.138 eV. The cancelled share belongs to this sampling point. Averaging over a region replaces $v$ by its mean there. For the plane midway between the defect and its image the mean is $v=-\pi/6=-0.524$, and the region outside the sphere inscribed in the cell gives nearly the same value; the alignment then cancels only 37% of $\delta$ and leaves 0.200 eV.

## Cell size and the reliability of the estimate

| Correction applied to relaxed ions | Error due to the wrong constant (eV) |
|---|---|
| Sphere estimate, wrong constant | 0.32 |
| Cubic cell, wrong constant | 0.317 |
| Same, with alignment at the farthest point | 0.138 |
| Same, with alignment on the midway plane | 0.200 |

A larger cell is an expensive remedy. At fixed charge and dielectric constants $\delta\propto1/L$, so reducing it to 0.1 eV requires $L=1.308\times0.317/0.1\approx4.15$ nm, or about 6900 atoms. The first whole cubic cell that suffices is $10\times10\times10$, with 8000 atoms and $\delta=0.095$ eV. Changing the constant costs nothing.

The lattice constant and the two dielectric constants are inputs chosen for this example to resemble 3C-SiC, and the digits quoted above hold for these inputs. Because $\delta$ is a difference of two similar terms, it is sensitive to the dielectric constants: if each may be off by 5%, $\delta$ lies between 0.24 and 0.40 eV. For correcting a particular calculation, the relevant constants are those of its own electronic-structure method, since these govern the screening inside its cell. They need not equal the measured ones.

The point-charge picture also neglects the spread of the defect charge. For the Gaussian above, $\int nr^2d^3r=3qs^2$ with $s=0.1$ nm, and the neglected energy is

$$-\frac{qW}{\Omega}=\frac{2\pi kq^2s^2}{\varepsilon_0L^3}=0.017\ \text{eV},$$

about 5% of $\delta$. This stays small only while the charge is compact. If the defect state extends across the cell or merges with a band, the separation into a point charge and a local remainder fails, and neither dielectric constant repairs it. Elastic interaction between the relaxed images and errors from band filling are separate effects, not sized here.

These energies are errors of a calculation, not properties of a SiC device. Against a band gap of very roughly 2.4 eV, a shift of the $(2{+}/0)$ level by 0.16 eV with the point-charge term alone, or by 0.07 to 0.10 eV with the two alignments above, can still affect the assignment of a measured level to a defect. The numerical output below lists the main values.

## Values computed for the example and the checks

```
Lattice constant (rough input): 0.436 nm
Electronic dielectric constant: 6.5
Static dielectric constant: 9.7
Defect charge: +2 e
Atoms in supercell: 216
Supercell side L: 1.308 nm
Coulomb constant e^2/(4 pi epsilon_0): 1.43996 eV nm
Madelung constant alpha: 2.83730
Unscreened point-charge term: 6.2471 eV
Point-charge term, electronic constant: 0.9611 eV
Point-charge term, static constant: 0.6440 eV
Overcorrection delta: 0.3171 eV = 5.080e-20 J
Relative overcorrection: 49.2 %
Shift of (2+/0) level: -0.1585 eV
Shift of (2+/+) level: -0.2378 eV
Model: dielectric constant from frozen slope: 6.5000
Model: dielectric constant from relaxed slope: 9.7002
Model, 216 ions: raw finite-size shift: -0.6364 eV
Model, 216 ions: error left, static: 0.0077 eV
Model, 216 ions: error left, electronic: 0.3247 eV
Corner potential coefficient v: -0.80194
Gaussian spread per axis (input): 0.10 nm
Energy term from charge spread: 0.0167 eV
Size of error after alignment, static: 0.000000 eV
Error after alignment, electronic constant: 0.1378 eV
Part of delta cancelled by alignment: 56.5 %
Delta, both constants uncertain by 5 %, lowest: 0.2374 eV
Delta, both constants uncertain by 5 %, highest: 0.3983 eV
Cell side for delta = 0.1 eV: 4.147 nm
Atoms for delta = 0.1 eV (continuous): 6885
Smallest whole cubic cell: 10 x 10 x 10
Atoms in that cell: 8000
Delta in that cell: 0.0951 eV
```
